Alloy scattering rate and mobility in a parabolic three-dimensional band

**1. Definitions and conventions**

The alloy is A_x B_(1-x) C. Its mixed sublattice has one site per volume Ω, so a crystal of volume V has V/Ω mixed sites. The occupation c_i is 1 if site i holds A and 0 if it holds B, with mean x. Uncorrelated disorder means that the c_i are independent.

Replacing B by A at R_i adds the potential w(r−R_i) to the Hamiltonian for the electron envelope function. The potential w is short-ranged, and its strength is expressed by an energy U:

∫ w(r) d³r = UΩ.

Other symbols are the band-edge mass m, the energy E = ħ²k²/(2m) above the band edge, the thermal energy θ = k_B T and the elementary charge e > 0. Spin is conserved in scattering. The disorder strength, in energy² × volume, is

K = x(1−x)U²Ω.

The results for one isotropic parabolic band, derived below, are

1/τ(E) = K m^(3/2) √(2E) / (πħ⁴),  (1)

μ = (2√(2π)/3) eħ⁴ / (K m^(5/2) √θ).  (2)

Equation (1) is the golden rule, the leading order in the disorder. Equation (2) also requires low field, Maxwell statistics and alloy scattering alone. The factor x(1−x) gives the full composition dependence only if U, Ω and m are fixed. The T^(−1/2) law requires that U, Ω and m do not vary with temperature.

**2. From random occupation to the scattering rate**

Let v_B be the potential of a B site, so that an A site has v_B + w. The sum over sites splits into

Σ_i [v_B(r−R_i) + x w(r−R_i)] + Σ_i (c_i−x) w(r−R_i).

The first sum is periodic. It belongs to the average crystal, whose band has mass m, and does not scatter. The second sum, δV, has zero mean and causes the scattering.

Between plane-wave envelopes normalized in V, with q = k'−k,

M = (1/V) Σ_i (c_i−x) exp(−iq·R_i) ∫ w(r) exp(−iq·r) d³r.

If the range R of w satisfies qR ≪ 1, the last integral is UΩ. Then

⟨|M|²⟩ = (U²Ω²/V²) Σ_ij ⟨(c_i−x)(c_j−x)⟩ exp[−iq·(R_i−R_j)].

For i ≠ j, independence makes the average a product of two zero means. For i = j, c_i² = c_i, so the average is x − 2x² + x² = x(1−x). The V/Ω diagonal terms give

⟨|M|²⟩ = (U²Ω²/V²)(V/Ω)x(1−x) = K/V.  (3)

This does not depend on q: the disorder acts as white noise in space.

The density of states per spin and volume follows from counting wavevectors. There are k³/(6π²) states per volume below k = √(2mE)/ħ. Differentiation gives

g(E) = [k²/(2π²)] dk/dE = [k²/(2π²)] m/(ħ²k) = m^(3/2)√(2E)/(2π²ħ³).

The golden rule, summed over final states, is

1/τ = (2π/ħ) Σ_k' ⟨|M|²⟩ δ(E'−E) = (2π/ħ)(K/V)V g(E).

Inserting g gives equation (1). For x ≪ 1 the rate is proportional to x, as for independent impurities of density x/Ω and integrated potential UΩ. For 1−x ≪ 1 the B atoms are the dilute scatterers.

Equation (1) was compared with direct propagation of plane waves through random cubic boxes of 40³ sites, in units ħ = m = Ω = 1 with |U| = 0.2. The decay was averaged over four configurations, with the sign of U alternating to cancel corrections odd in U. At E = 0.790, the ratios of decay rate to formula were 0.997 for x = 0.5 and 0.981 for x = 0.1. At E = 0.444 and x = 0.5 the ratio was 1.033. The test allowed 10 % for finite box size and sampling. The sampling error of a four-configuration average is about 0.01 to 0.02, and other configurations move these ratios by up to 0.06, so the agreement is at the level of a few percent. At x = 0.1 the two signs of U separately give ratios near 0.92 and 1.13, which is the odd correction treated in section 8.

**3. What ordering changes**

If occupations are correlated, write ⟨(c_i−x)(c_j−x)⟩ = x(1−x)α_ij for i ≠ j. The double sum then gives

⟨|M|²⟩ = (K/V) S(q),  S(q) = 1 + Σ_(j≠0) α_0j cos(q·R_j).  (4)

Negative α means that unlike neighbours are favoured. If the correlation length is short compared with 1/q, S is simply 1 + Σα_0j. With α = −0.02 on 12 nearest neighbours and no further correlation, S = 1 − 0.24 = 0.76. At fixed U, Ω, m and x, the mobility rises by 1/0.76, or about 32 %. A small pair correlation matters because it is multiplied by the number of neighbours.

In a perfectly periodic ordered alloy, δV is itself periodic. It couples Bloch states and changes the band structure, but does not cause random scattering. Its effect belongs in the band energies and mass, not in equation (1).

**4. Mobility in the nondegenerate limit**

Apply a field F along z and write f = f₀ + f₁, with f₁ linear in F. The electron charge is −e. The steady Boltzmann equation is

−(eF/ħ) ∂f₀/∂k_z = −Σ_k' P(k,k')[f₁(k)−f₁(k')],

where P is the transition rate. Pauli factors cancel in the difference between outgoing and incoming elastic scattering because P is symmetric. Since P is independent of direction and f₁ is odd in k_z, the sum containing f₁(k') vanishes. Thus the relaxation rate of the current equals the total rate 1/τ. Using ∂f₀/∂k_z = ħv_z ∂f₀/∂E,

f₁ = eFτ v_z ∂f₀/∂E.

This is negative for v_z > 0 if F > 0, as it should be for electrons. Define μ by ⟨v_z⟩ = −μF. Averaging over directions gives v_z² → v²/3 = 2E/(3m). Since g ∝ √E,

μ = (2e/3m) ∫E^(3/2) τ(−∂f₀/∂E)dE / ∫E^(1/2)f₀dE.  (5)

All energy integrals run from 0 to ∞. For Maxwell statistics f₀ ∝ exp(−E/θ), hence −∂f₀/∂E = f₀/θ. Integration by parts gives

∫E^(1/2)e^(−E/θ)dE = [2/(3θ)]∫E^(3/2)e^(−E/θ)dE.

The factors 2/3 and θ cancel, leaving

μ = (e/m) ∫τE^(3/2)e^(−E/θ)dE / ∫E^(3/2)e^(−E/θ)dE.

Write τ = B/√E, with B = πħ⁴/(√2 K m^(3/2)). The numerator is B∫E e^(−E/θ)dE = Bθ². The denominator is θ^(5/2)Γ(5/2) = (3√π/4)θ^(5/2). Therefore

μ = (e/m) [4/(3√π)] B/√θ = (e/m) [4/(3√π)] τ(θ).  (6)

Substituting B gives the numerical factor 4π/(3√π√2) = 2√(2π)/3 and hence equation (2).

The temperature law has a direct meaning. The mean free path is

ℓ = vτ = √(2E/m) B/√E = πħ⁴/(K m²),  (7)

which is independent of energy. Faster electrons have more final states and scatter sooner, but cover the same distance. Since B = ℓ√(m/2), equation (6) becomes

μ = 4eℓ/[3√(2πmθ)].

At fixed ℓ, the time between collisions falls as the inverse thermal speed, and so does the mobility.

**5. Two other electron populations**

*Fermi statistics.* Let η be the chemical potential above the band edge divided by θ. For τ = B/√E the numerator integral in (5) is

B∫E(−∂f₀/∂E)dE = B∫f₀dE = Bθ ln(1+e^η).

Define F_(1/2)(η) = (2/√π)∫√y/(1+e^(y−η))dy, with y from 0 to ∞. The denominator in (5) is θ^(3/2)(√π/2)F_(1/2). Comparison with (6) gives

μ_Fermi = μ ln(1+e^η)/F_(1/2)(η).  (8)

For e^η ≪ 1, ln(1+e^η) ≈ e^η−e^(2η)/2 and F_(1/2) ≈ e^η−e^(2η)/2^(3/2). The correction factor is therefore 1 − 0.146e^η. For large η, −∂f₀/∂E is concentrated at the Fermi energy E_F, and (5) tends to eτ(E_F)/m. At fixed density this no longer depends on temperature. For the example's band at 10²⁰ cm⁻³, the calculated mobility at 100 K is 0.99964 times that at 50 K.

*A single two-dimensional subband.* Let χ(z) be a fixed, normalized subband function lying wholly in the alloy. Weighting white noise by χ² gives ⟨|M|²⟩ = (K/A)∫χ⁴dz for area A. The density of states per spin is m/(2πħ²), so

1/τ = (mK/ħ³)∫χ⁴dz.

This rate is independent of energy. With fixed χ the alloy-limited mobility is therefore independent of temperature. The T^(−1/2) law should not be used for such a channel.

**6. Worked example: GaN with one fifth of its Ga replaced by Al**

The rough typical inputs are x = 0.2, U = 1.8 eV, Ω = 0.023 nm³, m = 0.22 m_e and T = 300 K. The electron density is 10¹⁷ cm⁻³. The disorder strength is

K = 0.2 × 0.8 × (1.8 eV)² × 0.023 nm³ = 0.01192 eV² nm³.

With ħ²/m = 0.3464 eV nm²,

ℓ = π(0.3464 eV nm²)²/(0.01192 eV² nm³) = 31.6 nm.

At E = θ = 25.85 meV the rate is 6.43×10¹² s⁻¹, so τ = 155.5 fs. The thermal average in (6) multiplies this time by 4/(3√π) = 0.752, giving 117 fs. Hence

μ = (e/m) × 117 fs = 935 cm²/Vs = 0.0935 m²/Vs.

At 150 K and 450 K the corresponding values are 1322 and 763 cm²/Vs. Their ratios to the 300 K value follow T^(−1/2). At this fixed density, the Fermi factors at 150, 300 and 450 K are 0.984, 0.994 and 0.997. Degeneracy is thus a correction of less than 2 % over this range.

**7. Scattering that must be added in GaN**

Equation (2) gives only the alloy-limited part. Three other mechanisms can be estimated from rough GaN values.

*Polar optical phonons.* Take ħω = 92 meV and dielectric constants ε_∞ = 5.4 and ε_s = 9.5. The Fröhlich coupling is

α = √[Ry(m/m_e)/(ħω)] (1/ε_∞−1/ε_s) = 0.456,

where Ry is the Rydberg energy. With r = √(ħ/2mω), the squared coupling is 4πα(ħω)²r/(Vq²). Let κ = √(E/ħω), let κ' be its final value, let N be the phonon occupation and let u be the cosine of the scattering angle. The golden rule for absorption gives

1/τ_abs = αωNκ' ∫du/(κ²+κ'²−2κκ'u), with u from −1 to 1.

The integral is ln[(κ'+κ)/|κ'−κ|]/(κκ'). Energy conservation gives κ'² = κ²+1 for absorption. Emission has κ'² = κ²−1 and N replaced by N+1. Therefore

1/τ_op = (2αω/κ)[N arsinh κ + (N+1) arcosh κ],

where the emission term is present only for κ > 1. Using this total out-scattering rate as a momentum relaxation rate is an approximation, since the process is inelastic and depends on angle. It gives 1848 cm²/Vs. Keeping the in-scattering term of the Boltzmann equation, which couples energies ħω apart, gives about 2300 cm²/Vs.

*Ionized donors.* Assume singly charged donors, all ionized, with density n = 10¹⁷ cm⁻³ equal to the electron density. This is an idealization: an unscreened hydrogenic donor with these parameters binds by about 33 meV, and at this doping it would be only about 82 % ionized at 300 K and 44 % at 150 K. With C = e²/(4πε₀), the screened potential is 4πC/[ε_s(q²+q_D²)], where q_D² = 4πCn/(ε_sθ). Scattering is now directional, so the weight (1−u) must be kept. Setting y = q² = 2k²(1−u),

½∫(1−u)du/(q²+q_D²)² = [1/(8k⁴)]∫y dy/(y+q_D²)²,

with y from 0 to 4k². For γ = 4k²/q_D² the last integral is ln(1+γ) − γ/(1+γ), and hence

1/τ_d = (2π/ħ)n g(E)(4πC/ε_s)² [ln(1+γ)−γ/(1+γ)]/(8k⁴).

The corresponding mobility is 7155 cm²/Vs. The golden rule is only marginal for these donors: at E = θ, k times the donor Bohr radius is about 0.9, whereas it should be large. Summing the exact phase shifts of the same screened attractive potential gives about 7500 cm²/Vs.

*Acoustic phonons.* A strain s shifts the band edge by Ds. Treat the strain as classical and quasi-static, with elastic energy c_l s²/2 per volume. Equipartition gives ⟨|s_q|²⟩ = θ/(c_l V). This is again white noise, with K replaced by D²θ/c_l. For D = 8 eV and c_l = 265 GPa the mobility is 11145 cm²/Vs. This part alone varies as T^(−3/2), because its disorder strength is itself proportional to T.

The rates were added at each energy and then averaged, giving a combined mobility of 436 cm²/Vs. Adding the reciprocals of the four separate mobilities would give about 543 cm²/Vs. That shortcut is justified if all rates have the same energy dependence, which fails here. Near 300 K the combined mobility calculated this way has temperature exponent −1.39 at fixed density. The exponent is sensitive to the optical-phonon approximation: with the in-scattering term kept, it is about −1.1, and the combined mobility is about 470 cm²/Vs. A measured exponent different from −1/2 would therefore not rule out substantial alloy scattering.

**8. Limits of the band and the golden rule**

*Level broadening.* At E = θ, ħ/τ = 4.23 meV, well below 25.85 meV. Because ħ/τ ∝ √E, it equals E at (4.23 meV)²/(25.85 meV) = 0.69 meV. The golden rule is unreliable near and below that energy, but only 0.035 % of the calculated current is carried below it.

*Repeated scattering on one site.* Relative to the average crystal, an A site has energy v_A = (1−x)U and a B site v_B = −xU; here v_B denotes an energy. Replace the surroundings by an effective medium with site energy Σ and on-site Green function G. Repeated scattering at one actual site is a geometric series, with sum

t_i = (v_i−Σ)/[1−(v_i−Σ)G].

Require x t_A + (1−x)t_B = 0. Multiplying by both denominators gives

x(v_A−Σ) + (1−x)(v_B−Σ) − G(v_A−Σ)(v_B−Σ) = 0.

Since x v_A + (1−x)v_B = 0,

Σ = −G(v_A−Σ)(v_B−Σ).  (9)

With v_A v_B = −x(1−x)U² and v_A+v_B = (1−2x)U, the first two orders are

Σ ≈ x(1−x)U²[G + (1−2x)U G²].

The rate is −2 Im Σ/ħ, and Im G = −πΩg. The first term reproduces equation (1). The second multiplies the rate by 1+2(1−2x)U Re G, breaking the symmetry between x and 1−x.

For a parabola cut at k_c = (6π²/Ω)^(1/3), the band-edge value is

Re G = −[Ω/(2π²)](2m/ħ²)∫dk = −Ωm k_c/(π²ħ²),

with k from 0 to k_c. Here U Re G = −0.166. Solving (9), with Im G taken at E = θ, gives rates relative to the golden rule of 0.818, 0.980 and 1.214 at x = 0.2, 0.5 and 0.8. These values keep U, Ω and m fixed.

The cutoff makes this only a rough estimate. Since Re G = −3/W for such a parabola of total width W, the example implies W ≈ 33 eV, much wider than a real conduction band. A narrower band has a larger |Re G|, so the correction may be larger than these factors suggest. A nearest-neighbour fcc band with the same mass and Ω (width 13.6 eV) gives U Re G = −0.237 and factors 0.75, 0.96 and 1.31, and a parabola with W = 10 eV gives 0.53, 0.82 and 1.69. If U is fitted to a mobility with equation (2), it already absorbs part of this correction, which must then not be applied a second time.

*Finite potential range.* Spreading w uniformly over a ball of volume Ω changes the momentum relaxation rate at E = 2θ by a factor 0.995. The point-like approximation is adequate for that range.

*Nonparabolicity.* Use E(1+aE) = ħ²k²/(2m), with a = (1−m/m_e)²/(3.9 eV) = 0.156 eV⁻¹ and a rough gap of 3.9 eV. If the wavefunction's change with energy is neglected, 1/τ remains proportional to g. The product gτ in the current is then constant, leaving an average of v². To first order v² ∝ E(1−3aE), while g ∝ √E(1+5aE/2). The two thermal integrals change by 1−6aθ and 1+15aθ/4, so their ratio changes by 1−39aθ/4 ≈ 0.961. The full integrals give 0.962, a reduction of about 4 % at fixed band-edge mass.

*Mass anisotropy.* For white-noise disorder τ still depends on energy alone, and μ_i ∝ 1/m_i. A mass 10 % larger across the c axis than along it makes the mobility along c 10 % larger than across it.

*Mass changing with composition.* For the rough interpolation m/m_e = 0.20+0.10x, keep U and Ω fixed. The mobility at x = 0.8 is then (0.22/0.28)^(5/2) = 0.547 times that at x = 0.2, although x(1−x) is the same. The minimum follows from maximizing x(1−x)m^(5/2):

1/x − 1/(1−x) + 0.25/(0.20+0.10x) = 0.

It lies at x = 0.613, not at 0.5.

**9. Use for real layers**

The example describes a thick, GaN-rich AlGaN layer with three-dimensional electrons. Its mass, site volume and alloy potential are plausible rough values. The potential is the least secure of them: because μ ∝ U^(−2), raising U by 10 % lowers the alloy-limited mobility by about 17 %. A fitted U must also be used with the volume it was fitted with: the wurtzite cell holds two cation sites, and pairing the same U with the cell volume (about 0.045 nm³) instead of the site volume roughly halves the mobility, to about 480 cm²/Vs. Neglect of other scattering is an effect of similar size: including the three mechanisms of section 7 takes 935 down to between about 436 and 470 cm²/Vs, depending on how optical phonons are treated, or to between about 446 and 485 cm²/Vs if the donor rate is taken from phase shifts. Dislocations, piezoelectric phonons and incomplete donor ionization are not included in any of these numbers. The first two add further scattering; the third changes the electron density, screening and impurity charge.

The result is also a low-field one. Setting μF equal to 10 % of the thermal speed √(3θ/m) gives F = 2.66 kV/cm with the alloy-limited mobility. Transistors can have fields far above this near the drain. There the electron distribution must be found with energy loss included, which elastic alloy scattering cannot provide. For a low-field device model, the alloy rate (1) should be combined with the other rates at each energy before averaging. Where optical phonons matter, their in-scattering term should also be kept, especially if the temperature dependence is wanted. The full numerical output follows.

Computed values

```
BOX TEST (hbar = m = site volume = 1, U = 0.2)
x=0.5 E=0.790: decay 0.00399, formula 0.00400, ratio 0.997
x=0.1 E=0.790: decay 0.00141, formula 0.00144, ratio 0.981
x=0.5 E=0.444: decay 0.00310, formula 0.00300, ratio 1.033
EXAMPLE INPUTS (rough values, GaN with Al)
x = 0.2, U = 1.8 eV, site volume = 0.023 nm^3
mass = 0.22 m_e, T = 300 K, density = 1e+17 cm^-3
thermal energy = 25.85 meV
disorder strength x(1-x)U^2 vol = 0.01192 eV^2 nm^3
ALLOY SCATTERING
rate at E = kT: 6.432e+12 1/s
lifetime at E = kT: 155.5 fs
mean free path = 31.61 nm
T=150 K: alloy mobility 1322 cm^2/Vs, Fermi factor 0.9844
T=300 K: alloy mobility 935 cm^2/Vs, Fermi factor 0.9944
T=450 K: alloy mobility 763 cm^2/Vs, Fermi factor 0.9969
temperature exponent, alloy alone = -0.5000
degenerate test, 1e20 cm^-3: mobility(100 K)/mobility(50 K) = 0.99964
OTHER SCATTERING AT 300 K
phonon energy = 92 meV, eps_inf = 5.4, eps_static = 9.5
deformation potential = 8.0 eV, stiffness = 265 GPa
Froehlich coupling = 0.456
mobility, optical phonons: 1848 cm^2/Vs
mobility, ionized donors: 7155 cm^2/Vs
mobility, acoustic phonons: 11145 cm^2/Vs
mobility, all combined: 436 cm^2/Vs
temperature exponent, all combined = -1.39
LIMITS OF THE MODEL
broadening hbar/tau at E = kT: 4.23 meV
hbar/tau equals E at 0.69 meV; current below it: 0.035 %
U times real site Green function = -0.166
single-site rate / golden-rule rate at x=0.2: 0.818
single-site rate / golden-rule rate at x=0.5: 0.980
single-site rate / golden-rule rate at x=0.8: 1.214
finite-range rate / point rate at E = 2kT: 0.9951
nonparabolicity = 0.156 1/eV (gap 3.9 eV); mobility factor = 0.962
mass across/along c = 1.1; mobility along/across c = 1.100
mass 0.20+0.10x: mobility(x=0.8)/mobility(x=0.2) = 0.547
mass 0.20+0.10x: mobility minimum at x = 0.613
order parameter -0.02 on 12 neighbours: rate factor = 0.76
field for drift = 10 % of thermal speed: 2.66 kV/cm
```
